\section*{Copper 3d–4s mixing and site density in a linear O–Cu–O unit, part 1}

(Sections cited here and not found follow in the second part.)

\section{First half: the mixing and its direction}

\subsection{The physical situation}

In several p-type copper oxides, monovalent copper sits between two oxygen neighbours on a straight line. A free Cu$^+$ ion has the closed configuration $3d^{10}$, and a full $d$ shell is spherical. If copper stayed in that state in the oxide, its own electron density would show no trace of the bond axis. The question is whether the two oxygen atoms can deform this density, and in which direction.

One route is mixing of copper $3d_{z^2}$ with copper $4s$, where $z$ is the O--Cu--O axis. The $3d_{z^2}$ orbital has large lobes along $z$ and a ring of opposite sign in the perpendicular plane, while $4s$ has one sign over a whole sphere at a given radius. Adding them strengthens one region and weakens the other. Whether the axis or the plane gains depends on the relative sign, and on which combination is occupied.

Symmetry decides whether the mixing may occur. It doesn't decide the sign. The sign follows from an energy argument, given below for a closed-shell model with three orbitals. The result concerns the copper site density, meaning here the part of the density built from copper $3d$ and $4s$ orbitals alone. The density shared between copper and oxygen is a separate contribution, discussed in the second half.

\subsection{What symmetry permits}

Write the copper orbitals as
\begin{equation}
s=\frac{R_{4s}(r)}{\sqrt{4\pi}},\qquad
d=\sqrt{\frac{5}{4\pi}}\,R_{3d}(r)\,P_2(\cos\theta),\qquad
P_2(x)=\frac{3x^2-1}{2}.
\label{orbitals}
\end{equation}
Here $\theta$ is measured from the bond axis. The outer lobe of $R_{4s}$ is taken positive, and so is $R_{3d}$, so that $d$ is positive on the axis. These choices fix the meaning of every sign below.

In a free closed-shell ion the mean-field Hamiltonian is spherical. It cannot connect $l=0$ with $l=2$, because the angular integral of $P_2$ over the sphere vanishes. The linear unit keeps fewer symmetries: rotations about $z$, reflections in planes containing $z$, and inversion through copper. Both $s$ and $d_{z^2}$ are unchanged by all of these. They belong to the same symmetry type, $\sigma_g^+$, so a coupling between them is allowed.

The other four $d$ orbitals can be combined into functions with angular factor $e^{im\phi}$, $m=\pm1,\pm2$. A rotation by $\alpha$ about $z$ multiplies such a function by a phase $e^{\mp im\alpha}$ and leaves $s$ and the Hamiltonian alone. The matrix element must then equal itself times that phase for every $\alpha$, so it is zero. Thus $4s$ can mix with $3d_{z^2}$ and with no other $3d$ orbital in the linear unit.

\subsection{The direct coupling from the oxygen charges}

The simplest source of coupling is the electrostatic field of the oxygen ions. Place a charge $-q$ at distance $R$ on each side of copper. In atomic units an electron at $\mathbf r$ has the repulsion energy
\begin{equation}
V(\mathbf r)=\frac{q}{|\mathbf r-R\hat{\mathbf z}|}+\frac{q}{|\mathbf r+R\hat{\mathbf z}|}.
\end{equation}
With $r_<$ and $r_>$ the smaller and larger of $r$ and $R$, the Legendre expansion of the first term is
\begin{equation}
\frac{q}{|\mathbf r-R\hat{\mathbf z}|}
=q\sum_{l}\frac{r_<^l}{r_>^{l+1}}P_l(\cos\theta).
\end{equation}
The second term has $P_l(-\cos\theta)=(-1)^lP_l(\cos\theta)$. Odd terms cancel in the sum and even terms double:
\begin{equation}
V=2q\sum_{l\ \mathrm{even}}\frac{r_<^l}{r_>^{l+1}}P_l(\cos\theta).
\end{equation}
The product of the angular factors of $s$ and $d$ is $\sqrt5\,P_2/(4\pi)$. Legendre polynomials of different order are orthogonal, so only $l=2$ contributes, with
\begin{equation}
\frac{\sqrt5}{4\pi}\int P_2^2\,d\Omega
=\frac{\sqrt5}{4\pi}\,2\pi\,\frac25=\frac1{\sqrt5}.
\label{angular}
\end{equation}
The direct coupling is therefore
\begin{equation}
w\equiv\langle d|V|s\rangle=\frac{2q}{\sqrt5}\int_0^\infty
R_{4s}R_{3d}\,\frac{r_<^2}{r_>^3}\,r^2\,dr .
\label{w}
\end{equation}

The sign of $w$ is set by the radial integral. Outside the outermost node of $4s$ the product $R_{4s}R_{3d}$ is positive; inside, it is negative over some intervals. The factor $r_<^2$ gives the outer region more weight, and for the Cu$^+$ orbitals used below the result is positive. In physical terms, the sum $s+d$ has its density concentrated on the axis, close to the negative oxygen ions, and is repelled more than $s-d$.

A regular octahedron of equal charges shows what the linear shape contributes. By the addition theorem, a charge in direction $\hat{\mathbf u}_i$ contributes to this matrix element in proportion to $P_2(\hat{\mathbf u}_i\cdot\hat{\mathbf z})$. Two octahedral sites have $\hat{\mathbf u}\cdot\hat{\mathbf z}=\pm1$ and four have zero, so the sum is $2(1)+4(-\tfrac12)=0$. The coupling disappears although six charges surround the ion. What matters is the difference between the axis and the plane. In a crystal the more distant ions add to this $l=2$ field as well; in a point-ion picture of Cu$_2$O they reduce the nearest-pair value by about 14\% without changing its sign.

\subsection{The three-orbital model}

Electrons can also pass between $d$ and $s$ by way of oxygen. Let $\varphi_1$ and $\varphi_2$ be equivalent $\sigma$ orbitals on the two oxygen atoms, each with its positive lobe toward copper. The combination
\begin{equation}
L=\frac{\varphi_1+\varphi_2}{\sqrt2}
\end{equation}
is even under inversion and has $\sigma_g^+$ symmetry. The difference $\varphi_1-\varphi_2$ is odd and couples to neither $d$ nor $s$. It can couple to copper $4p_z$, which the model leaves out. Density in that orbital lies along the axis and would work against the flattening found below.

Take $d$, $s$ and $L$ as an orthonormal set; any overlap between the original atomic orbitals is assumed to have been absorbed into their definition. In the order $(d,s,L)$ the mean-field Hamiltonian is
\begin{equation}
H=\begin{pmatrix}E_d&w&t_d\\ w&E_s&t_s\\ t_d&t_s&E_L\end{pmatrix}.
\label{H}
\end{equation}
The elements are real. With positive lobes facing each other, $t_d$ and $t_s$ are both taken negative, the usual sign for attractive bonding matrix elements. Reversing the sign of $L$ would reverse both, so only their product has a meaning independent of that choice.

Formally Cu$^+$ brings two electrons in $d$, and the oxygen pair brings two in $L$. Four electrons fill the two lowest levels and leave one empty. The reference state keeps $t_d$ but sets $w=t_s=0$, with the isolated $s$ level above both $d$--$L$ levels. In the reference, the bonding and antibonding $d$--$L$ orbitals are both full. Together they span the same space as $d$ and $L$, so $d$ contains two electrons however strong $t_d$ is.

The remaining $d$ orbitals are full as well. Where they meet filled oxygen orbitals of matching symmetry, the bonding and antibonding partners are again both occupied. The addition theorem gives $\sum_m|Y_{2m}|^2=5/(4\pi)$, so the reference $d$ shell is spherical. Covalency between filled orbitals alone does not deform the copper site density in this model; an empty orbital must take part.

\subsection{The density matrix from one empty orbital}

Let the normalized empty orbital be
\begin{equation}
\psi_e=c_d\,d+c_s\,s+c_L\,L,\qquad c_d^2+c_s^2+c_L^2=1 .
\end{equation}
The three eigenvectors $\mathbf c_k$ form a complete orthonormal set, $\sum_{k=1}^{3}\mathbf c_k\mathbf c_k^{T}=1$. With two electrons in each of the two lower orbitals, the density matrix is
\begin{equation}
P=2\sum_{k=1}^{2}\mathbf c_k\mathbf c_k^{T}
=2\left(1-\mathbf c\,\mathbf c^{T}\right),
\label{P}
\end{equation}
where $\mathbf c$ without an index belongs to the empty orbital. The elements needed here are
\begin{equation}
P_{dd}=2(1-c_d^2),\qquad P_{ss}=2(1-c_s^2),\qquad P_{ds}=-2c_dc_s .
\label{Pelements}
\end{equation}

The off-diagonal element multiplies the product $ds$ in the density. This product is positive on the axis and negative in the plane wherever $s>0$. A negative $P_{ds}$ therefore lowers the axial density and raises the density in the plane. By \eqref{Pelements}, this requires $c_d$ and $c_s$ to have equal signs: the empty orbital must be the hybrid that points toward oxygen.

\subsection{The energy condition for the direction}

The eigenvalue equations for the empty orbital, of energy $E$, are
\begin{align}
(E-E_d)c_d&=w c_s+t_d c_L,\label{row1}\\
(E-E_s)c_s&=w c_d+t_s c_L,\label{row2}\\
(E-E_L)c_L&=t_d c_d+t_s c_s .\label{row3}
\end{align}
Divide \eqref{row3} by $E-E_L$ and insert $c_L$ into \eqref{row1}:
\begin{equation}
(E-E_d)c_d=wc_s+\frac{t_d^2c_d+t_dt_sc_s}{E-E_L}.
\end{equation}
Collecting the terms in $c_d$ on the left gives
\begin{equation}
M c_d=w_{\rm eff}c_s,\qquad
M=E-E_d-\frac{t_d^2}{E-E_L},\qquad
w_{\rm eff}=w+\frac{t_dt_s}{E-E_L}.
\label{weff}
\end{equation}
The effective coupling has a direct part and a part mediated by oxygen.

The sign of $M$ must be known before the sign of $c_d/c_s$ can be read off. Let $\epsilon_-\le\epsilon_+$ be the eigenvalues of the $d$--$L$ block alone. Its characteristic polynomial gives
\begin{equation}
M=\frac{(E-E_d)(E-E_L)-t_d^2}{E-E_L}
=\frac{(E-\epsilon_+)(E-\epsilon_-)}{E-E_L}.
\end{equation}
The highest eigenvalue $E$ is the maximum of the energy expectation value over all normalized vectors, including those without $s$. Hence $E\ge\epsilon_+\ge E_L$. Equality $E=\epsilon_+$ would make the upper $d$--$L$ vector, which contains no $s$, an eigenvector at the top energy. This is impossible if the top level is nondegenerate and has $c_s\ne0$, as assumed from here on. Then $E>\epsilon_+$, all three factors are positive, and $M>0$. It follows that
\begin{equation}
\frac{c_d}{c_s}=\frac{w_{\rm eff}}{M},\qquad
P_{ds}=-2c_s^2\,\frac{w_{\rm eff}}{M}.
\label{direction}
\end{equation}
Within the model, $P_{ds}$ is negative if and only if $w_{\rm eff}$ is positive. No weak-coupling expansion was used. The rule was tested on random Hamiltonians that gave both signs of $P_{ds}$.

For two negative oxygen ions both parts of $w_{\rm eff}$ are positive: $w>0$ by repulsion, and $t_dt_s>0$ because both copper orbitals present a positive lobe to $L$. There is a direct physical reading. The trace of $H$ is fixed, so making the sum of the two filled levels as low as possible is the same as making the empty level as high as possible. The empty orbital takes the shape that suffers most from the oxygen atoms, which is $s$ with some $d$ added along the axis. The opposite hybrid is left to the electrons.

When $E_s$ lies above both $E_d$ and $E_L$ by much more than the couplings, $E\simeq E_s$, $c_s^2\simeq1$ and $M\simeq E_s-E_d$. To leading order,
\begin{equation}
P_{ds}\simeq-\frac{2}{E_s-E_d}\left(w+\frac{t_dt_s}{E_s-E_L}\right).
\label{weak}
\end{equation}
A high $4s$ level suppresses the mixing, even though symmetry permits it.

\subsection{Worked example: levels and populations}

The orbitals $R_{3d}$ and $R_{4s}$ are taken from a nonrelativistic restricted Hartree--Fock calculation for Cu$^+$ in the def2-TZVP basis. The $4s$ function is the lowest empty $s$ orbital of the ion. This level of theory leaves out electron correlation, relativity and the change of orbital shape in an oxide. Charges of $-1\,e$ at $R=1.85$ \AA\ give $w=0.952$ eV from \eqref{w}. The digits quoted here and below belong to this basis. In def2-QZVP $w$ is $0.933$ eV, and the density-matrix element $P_{ds}$, the quadrupole moment and the transferred charge found below shrink by 1--2\%; scalar relativity raises $w$ to about $0.98$ eV. No sign changes. The other parameters are round model values:
\begin{equation}
E_d=0,\quad E_L=-2,\quad E_s=7,\quad t_d=-1,\quad t_s=-2.5\quad\text{eV}.
\end{equation}
They illustrate the mechanism and do not describe a particular oxide. In particular, $E_s-E_d=7$ eV is a chosen effective spacing, not the Hartree--Fock orbital-energy gap of the ion, which is $15.7$ eV.

Diagonalization puts the empty level at $E=7.825$ eV, with
\begin{equation}
(c_d,c_s,c_L)=(0.149,\ 0.955,\ -0.258).
\end{equation}
The coupling through oxygen is $2.5/9.825=0.254$ eV, so $w_{\rm eff}=0.952+0.254=1.207$ eV after rounding. The denominator is $M=7.825-1/9.825=7.723$ eV. Their ratio, $0.156$, agrees with $c_d/c_s$. For these parameters the direct electrostatic part is the larger one.

Equation \eqref{Pelements} gives $P_{ds}=-0.285$, $P_{dd}=1.956$ and $P_{ss}=0.178$. The $4s$ orbital has gained $0.178$ electrons. Of these, $2c_d^2=0.0445$ come from $3d_{z^2}$ and $2c_L^2=0.1332$ from oxygen. The leading-order formula \eqref{weak} would give $-0.351$, which is 23\% too large in magnitude relative to the model's own value.

\subsection{The two filled orbitals pull in opposite directions}

\begin{center}
\begin{tabular}{lrrrr}
Orbital & Energy (eV) & $d$ & $s$ & $L$\\
bonding & $-2.844$ & $0.260$ & $0.214$ & $0.942$\\
frontier & $0.019$ & $0.954$ & $-0.207$ & $-0.216$
\end{tabular}
\end{center}

The frontier orbital is mainly $3d_{z^2}$ with $4s$ subtracted, the hybrid that avoids the axis. In the bonding orbital, which is mainly oxygen, $d$ and $s$ have equal signs. Their contributions to $P_{ds}$ are twice the products of the coefficients: $-0.396$ from the frontier orbital and $+0.111$ from the bonding one. The sum is $-0.285$, as required by \eqref{Pelements}.

The bonding contribution cancels 28\% of the frontier contribution. A picture of the frontier orbital alone would therefore overstate the $d$--$s$ term in the density. The sum over filled orbitals is what counts, and the empty orbital gives that sum in one step.

\section{Second half: the copper density in space}

\subsection{Symbols and results carried over}

The bond axis is $z$. The copper orbitals are $s=R_{4s}/\sqrt{4\pi}$ and $d=\sqrt{5/(4\pi)}\,R_{3d}P_2(\cos\theta)$, with the outer lobe of $s$ and the axial lobe of $d$ positive. The orbital $L$ is the symmetric combination of oxygen $\sigma$ orbitals. Four electrons fill two of the three levels, and the empty orbital is $c_dd+c_ss+c_LL$, with $c_s$ chosen positive. The copper part of the density matrix is
\begin{equation}
P_{dd}=2(1-c_d^2),\qquad P_{ss}=2(1-c_s^2),\qquad P_{ds}=-2c_dc_s .
\end{equation}
In the reference, $4s$ is decoupled, $P_{dd}=2$ and $P_{ss}=P_{ds}=0$; the copper density is then spherical. The ratio $c_d/c_s$ has the sign of the effective coupling $w_{\rm eff}$, which is positive for two negative oxygen ions on the axis. The example has $c_d=0.149$, $c_s=0.955$ and $c_L=-0.258$.

Within the three-orbital model, the interference element $P_{ds}$ is negative exactly when $w_{\rm eff}$ is positive, as it is for two negative oxygen ions on the axis. It remains to find what this does to the copper site density in space: where the axis loses density relative to the plane, how much charge changes direction, and where the result stops applying.
